# Fermi Energy of a Nonparabolic Two-Dimensional Electron Gas: a program that tests the result

```python
"""Fermi energy of a two-dimensional electron gas with Kane dispersion.

Result under test: for E(1 + alpha E) = hbar^2 k^2/(2 m*), spin degeneracy 2,
one subband and zero temperature,
    E_F = (sqrt(1 + 4 alpha E_p) - 1)/(2 alpha),  E_p = pi hbar^2 n/m*.
E is measured from the subband edge, m* is the in-plane mass at that edge,
alpha is the nonparabolicity and n the sheet density.
For m* = 0.2 m, alpha = 0.5/eV, n = 1e13 cm^-2, E_F is about 5 % below E_p.
Internal units: eV and nm; e^2 is the Gaussian squared charge in eV nm.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit

HB2_2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
E2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9          # eV nm
KB = const.k / const.e                                      # eV/K
CM2 = 1e-14                                                 # cm^-2 to nm^-2

mass, alpha, density_cm = 0.2, 0.5, 1e13
density = density_cm * CM2
eps, residual_mv, temperature = 9.0, 0.5, 300.0
gap_rough = 3.4


def parabolic_level(n, m):
    return 2 * np.pi * n * HB2_2M / m


def kane_level(n, m, a):
    return (np.sqrt(1 + 4 * a * parabolic_level(n, m)) - 1) / (2 * a)


def two_band_energy(k, m, a):
    """Upper eigenvalue of a two-band matrix with gap 1/a and edge mass m."""
    k = np.atleast_1d(np.asarray(k, dtype=float))
    h = np.zeros((k.size, 2, 2))
    h[:, 0, 1] = h[:, 1, 0] = np.sqrt(HB2_2M / (m * a)) * k
    h[:, 1, 1] = -1 / a
    return np.linalg.eigvalsh(h)[:, 1]


def filled_level(n, m, a, electrons=400000):
    """Fill the discrete states of a periodic square box, two per k point."""
    side = np.sqrt(electrons / n)
    i = np.arange(-275, 276)
    s, counts = np.unique(i[:, None]**2 + i[None, :]**2, return_counts=True)
    energy = two_band_energy(2 * np.pi / side * np.sqrt(s), m, a)
    return np.sort(np.repeat(energy, counts))[electrons // 2 - 1]


# --- Fermi level: state filling against the closed formula
for n_t, m_t, a_t in [(density, mass, alpha), (3 * density, 0.2, 1.0),
                      (0.2 * density, 0.07, 0.7)]:
    assert abs(filled_level(n_t, m_t, a_t) / kane_level(n_t, m_t, a_t) - 1) < 1e-3
box_level = filled_level(density, mass, alpha)

k_fermi = np.sqrt(2 * np.pi * density)
e_par = parabolic_level(density, mass)
e_fermi = kane_level(density, mass, alpha)
lowering = 1 - e_fermi / e_par
x = alpha * e_par
assert 0.045 < 1 - box_level / e_par < 0.055
assert abs((1 - box_level / e_par)
           - alpha * box_level / (1 + alpha * box_level)) < 1e-3

# --- mass at the Fermi level from the slope of the matrix eigenvalue
dk = 1e-4
slope = np.diff(two_band_energy([k_fermi - dk, k_fermi + dk], mass, alpha))[0] / (2 * dk)
mass_fermi = 2 * HB2_2M * k_fermi / slope
assert abs(mass_fermi / (mass * (1 + 2 * alpha * e_fermi)) - 1) < 1e-5

# --- density of states integrated to the level found by filling the box
dos0 = mass / (2 * np.pi * HB2_2M)                          # 1/(eV nm^2)
count = quad(lambda e: dos0 * (1 + 2 * alpha * e), 0, box_level)[0]
assert abs(count / density - 1) < 2e-3

# --- series of E_F/E_p in x = alpha E_p
xs, ys = sp.symbols("x y", positive=True)
root = [r for r in sp.solve(xs * ys**2 + ys - 1, ys) if r.subs(xs, 1) > 0][0]
series = sp.expand(sp.series(root, xs, 0, 4).removeO())
assert [series.coeff(xs, j) for j in range(4)] == [1, -1, 2, -5]

# --- density for a lowering of exactly 5 %
n_five = brentq(lambda n: 1 - kane_level(n, mass, alpha)
                / parabolic_level(n, mass) - 0.05, 1e-3, 1.0)

# --- chemical potential at finite temperature
kt = KB * temperature


def chemical_potential(a):
    def excess(mu):
        f = lambda e: dos0 * (1 + 2 * a * e) * expit((mu - e) / kt)
        return quad(f, 0, 1.5, points=[e_fermi], limit=200)[0] - density
    return brentq(excess, -0.2, 0.5)


mu_par, mu_kane = chemical_potential(0.0), chemical_potential(alpha)
assert abs(mu_par - kt * np.log(np.expm1(e_par / kt))) < 1e-6

# --- motion across the well: hard wall at z = 0, one occupied subband
dz = 0.05
z = dz * np.arange(1, 400)
hop = HB2_2M / mass / dz**2
sheet = 4 * np.pi * E2 * density / eps                      # eV/nm


def levels(potential, number):
    w, v = eigh_tridiagonal(2 * hop + potential, -hop * np.ones(z.size - 1),
                            select="i", select_range=(0, number - 1))
    return w, v / np.sqrt(dz)


def hartree(residual):
    v_pot = (residual + 0.5 * sheet) * z
    for _ in range(1000):
        w, psi = levels(v_pot, 2)
        rho = psi[:, 0]**2
        inside = (np.cumsum(rho) - 0.5 * rho) * dz
        field = residual + sheet * (1 - inside)
        new = cumulative_trapezoid(np.r_[residual + sheet, field], dx=dz)
        change = np.max(np.abs(new - v_pot))
        if change < 1e-8:
            break
        v_pot = v_pot + 0.3 * (new - v_pot)
    assert change < 1e-8
    return w, rho, field, v_pot


# solver against Airy levels in a uniform field
airy = -ai_zeros(2)[0] * (HB2_2M / mass * 0.1**2) ** (1 / 3)
assert np.allclose(levels(0.1 * z, 2)[0], airy, rtol=2e-3)

residual = residual_mv * 0.1                                # MV/cm to eV/nm
w, rho, field, v_pot = hartree(residual)
spacing = w[1] - w[0]
t_z = w[0] - np.sum(rho * v_pot) * dz
assert abs(2 * t_z / (np.sum(z * field * rho) * dz) - 1) < 0.01   # virial
w_free = hartree(0.0)[0]
spacing_free = w_free[1] - w_free[0]
assert spacing > e_fermi > spacing_free
n_second = dos0 * kt * np.log1p(np.exp((mu_kane - spacing) / kt))


# in-plane edge mass if 0.2 were the bulk mass: energy-dependent Kane equation
def confined_level(in_plane):
    def lowest(e):
        u = e - v_pot
        return levels(in_plane - u * (1 + alpha * u), 1)[0][0]
    return brentq(lowest, w[0] - 0.1, w[0] + 0.05, xtol=1e-12)


step = 0.004
mass_ratio = step / (confined_level(step) - confined_level(0.0))
assert abs(mass_ratio - (1 + 2 * alpha * t_z)) < 0.02
e_bulk_mass = kane_level(density, mass * mass_ratio, alpha)


# --- exchange widening of the occupied band, zero-thickness layer
def exchange_widening(q_s):
    radial = lambda q: q - q_s * np.log1p(q / q_s)
    centre = radial(k_fermi)
    edge = quad(lambda t: radial(2 * k_fermi * np.cos(t)),
                -np.pi / 2, np.pi / 2)[0] / (2 * np.pi)
    return E2 / eps * (centre - edge)


bare = E2 * k_fermi / eps * (1 - 2 / np.pi)
assert abs(exchange_widening(1e-7) / bare - 1) < 1e-4
q_screen = 2 * np.pi * E2 / eps * dos0
widening = exchange_widening(q_screen)
assert 0 < widening < bare

alpha_gap = 1 / gap_rough
lower_gap = 1 - kane_level(density, mass, alpha_gap) / e_par

print(f"edge mass: {mass:.2f} m")
print(f"nonparabolicity alpha: {alpha:.2f} 1/eV")
print(f"sheet density: {density_cm:.2e} cm^-2")
print(f"hbar^2/(2m): {HB2_2M:.5f} eV nm^2")
print(f"Fermi wave number: {k_fermi:.4f} 1/nm")
print(f"edge density of states: {dos0 / CM2:.4e} 1/(eV cm^2)")
print(f"parabolic Fermi energy E_p: {e_par * 1e3:.2f} meV")
print(f"x = alpha E_p: {x:.5f}")
print(f"sqrt(1 + 4x): {np.sqrt(1 + 4 * x):.5f}")
print(f"Kane Fermi energy E_F: {e_fermi * 1e3:.2f} meV")
print(f"E_F from filling the box: {box_level * 1e3:.2f} meV")
print(f"alpha E_F: {alpha * e_fermi:.5f}")
print(f"lowering E_p - E_F: {(e_par - e_fermi) * 1e3:.2f} meV")
print(f"fractional lowering: {lowering * 100:.2f} %")
print(f"first-order lowering x: {x * 100:.2f} %")
print(f"second-order lowering x - 2x^2: {(x - 2 * x**2) * 100:.2f} %")
print(f"third-order x - 2x^2 + 5x^3: {(x - 2 * x**2 + 5 * x**3) * 100:.2f} %")
print(f"mass at the Fermi level: {mass_fermi:.4f} m")
print(f"density for exactly 5 % lowering: {n_five / CM2:.3e} cm^-2")
print(f"temperature of use: {temperature:.0f} K")
print(f"thermal energy: {kt * 1e3:.2f} meV")
print(f"parabolic chemical potential, warm: {mu_par * 1e3:.2f} meV")
print(f"Kane chemical potential, warm: {mu_kane * 1e3:.2f} meV")
print(f"fractional lowering, warm: {(1 - mu_kane / mu_par) * 100:.2f} %")
print(f"rough permittivity: {eps:.1f}")
print(f"residual field: {residual_mv:.2f} MV/cm")
print(f"field of the electron sheet: {sheet * 10:.2f} MV/cm")
print(f"subband spacing with residual field: {spacing * 1e3:.0f} meV")
print(f"subband spacing without it: {spacing_free * 1e3:.0f} meV")
print(f"second-subband density, warm: {n_second / CM2:.1e} cm^-2")
print(f"second-subband share, warm: {n_second / density * 100:.1f} %")
print(f"kinetic energy across the well: {t_z * 1e3:.0f} meV")
print(f"first-order mass factor 1 + 2 alpha T_z: {1 + 2 * alpha * t_z:.3f}")
print(f"mass factor from Kane equation in well: {mass_ratio:.3f}")
print(f"E_F if 0.2 is the bulk mass: {e_bulk_mass * 1e3:.1f} meV")
print(f"its lowering below E_p: {(1 - e_bulk_mass / e_par) * 100:.1f} %")
print(f"screening wave number: {q_screen:.3f} 1/nm")
print(f"unscreened exchange widening: {bare * 1e3:.0f} meV")
print(f"screened exchange widening: {widening * 1e3:.1f} meV")
print(f"rough GaN gap: {gap_rough:.1f} eV")
print(f"alpha = 1/gap: {alpha_gap:.3f} 1/eV")
print(f"fractional lowering with that alpha: {lower_gap * 100:.2f} %")
print("ALL CHECKS PASSED")
```

It prints:

```
edge mass: 0.20 m
nonparabolicity alpha: 0.50 1/eV
sheet density: 1.00e+13 cm^-2
hbar^2/(2m): 0.03810 eV nm^2
Fermi wave number: 0.7927 1/nm
edge density of states: 8.3546e+13 1/(eV cm^2)
parabolic Fermi energy E_p: 119.69 meV
x = alpha E_p: 0.05985
sqrt(1 + 4x): 1.11328
Kane Fermi energy E_F: 113.28 meV
E_F from filling the box: 113.26 meV
alpha E_F: 0.05664
lowering E_p - E_F: 6.42 meV
fractional lowering: 5.36 %
first-order lowering x: 5.98 %
second-order lowering x - 2x^2: 5.27 %
third-order x - 2x^2 + 5x^3: 5.38 %
mass at the Fermi level: 0.2227 m
density for exactly 5 % lowering: 9.257e+12 cm^-2
temperature of use: 300 K
thermal energy: 25.85 meV
parabolic chemical potential, warm: 119.44 meV
Kane chemical potential, warm: 111.99 meV
fractional lowering, warm: 6.23 %
rough permittivity: 9.0
residual field: 0.50 MV/cm
field of the electron sheet: 2.01 MV/cm
subband spacing with residual field: 183 meV
subband spacing without it: 57 meV
second-subband density, warm: 1.3e+11 cm^-2
second-subband share, warm: 1.3 %
kinetic energy across the well: 112 meV
first-order mass factor 1 + 2 alpha T_z: 1.112
mass factor from Kane equation in well: 1.111
E_F if 0.2 is the bulk mass: 102.5 meV
its lowering below E_p: 14.4 %
screening wave number: 0.840 1/nm
unscreened exchange widening: 46 meV
screened exchange widening: 7.0 meV
rough GaN gap: 3.4 eV
alpha = 1/gap: 0.294 1/eV
fractional lowering with that alpha: 3.29 %
ALL CHECKS PASSED
```
